Thermodynamic critical field and deviation function in BCS theory

The thermodynamic critical field Hc(T) expresses the free energy gained in the superconducting state as a magnetic field. With the reduced temperature t = T/Tc and the reduced field h = Hc(T)/Hc(0), the deviation function is

  D(t) = h − (1 − t²).   (1)

It measures the departure of the critical field from a parabola with the same end points, so it vanishes at t = 0 and t = 1. Below we derive h(t) for weak coupling, show that D is negative for 0 < t < 1, and find what a positive deviation would require.

1. Premises and conventions

We use SI units. Free energies, entropies and heat capacities are per unit volume, and the subscripts n and s mark the normal and superconducting states. Boltzmann's constant is kB, Euler's constant is γE = 0.5772, and γ without a subscript is the coefficient in the normal electronic entropy Sₙ = γT.

P1. The metal is uniform and isotropic. Electron energies ξ are measured from the chemical potential. The density of states per spin and unit volume, N₀, is constant over all energies that enter.

P2. Pairs of electrons in the states (k↑, −k↓) attract each other with a constant strength U > 0 when |ξ| < W, and do not interact outside this shell. The dimensionless coupling is λ = N₀U.

P3. The attraction is treated in the mean-field approximation, with a uniform gap Δ chosen real and non-negative.

P4. The coupling is weak: we take the limit λ → 0 at fixed Tc, in which W/(kBTc) and W/Δ tend to infinity.

P5. The volume is fixed, and the lattice has the same free energy in both states. It therefore drops out of every difference, and F, S and C denote electronic parts.

P6. The sample is a long cylinder parallel to the applied field H, taken in the bulk limit where surface terms drop out. Its flux density is B = 0 in the superconducting state and B = μ₀H in the normal state.

2. The critical field as a free energy difference

At fixed temperature and applied field, the equilibrium state minimises the Gibbs energy density g, which obeys dg = −S dT − B dH. At H = 0 it equals the Helmholtz energy density F. Integrating over H with the flux densities of P6 gives

  gₛ = Fₛ(T),   gₙ = Fₙ(T) − μ₀H²/2.

We define Hc as the field at which the two are equal:

  μ₀Hc²/2 = Fₙ − Fₛ.   (2)

The right side is the condensation energy in zero field, so the microscopic calculation needs no magnetic field.

In the normal state, each electron above the Fermi level and each hole below it is a fermion of energy |ξ|. Counting two spins and both signs of ξ,

  Fₙ(T) − Fₙ(0) = −4N₀kBT ∫₀^∞ ln[1 + exp(−ξ/kBT)] dξ.

Expanding the logarithm and integrating term by term gives ∫₀^∞ ln(1 + e⁻ˣ) dx = 1 − 1/4 + 1/9 − … = π²/12. Hence

  Fₙ(T) = Fₙ(0) − γT²/2,   γ = (2π²/3)N₀kB².   (3)

3. Free energy as a function of the gap

Let V be the volume, c(kσ) the annihilation operator of an electron, and Π = Σ c(−k↓)c(k↑), summed over the shell of P2. The Hamiltonian is

  Ĥ = Σ ξ c†(kσ)c(kσ) − (U/V) Π†Π.

Following P3, we write Π as its average plus a fluctuation and drop the product of two fluctuations. With Δ = U⟨Π⟩/V this gives

  Ĥ = Σ ξ c†(kσ)c(kσ) − Δ(Π + Π†) + VΔ²/U.

Each pair of orbitals (k↑, −k↓) is now an independent system with four states. The two singly occupied states have energy ξ. The empty and doubly occupied states have diagonal energies 0 and 2ξ and are coupled by the matrix element −Δ. Their eigenvalues are therefore ξ ± E, where E = √(ξ² + Δ²). With β = 1/(kBT), the partition function of the pair is

  Z = 2[1 + cosh(βE)] exp(−βξ) = 4 exp(−βξ) cosh²(βE/2).

We sum −kBT ln Z over the shell, add the constant term of Ĥ, and subtract the same expression at Δ = 0. The integrand is even in ξ, so the difference per unit volume is

  Φ(Δ, T) = Δ²/U − 4N₀kBT ∫₀^W ln[cosh(βE/2)/cosh(βξ/2)] dξ.   (4)

This is a difference of grand potentials. By P1 and P2 it does not depend on the chemical potential, so both states have the same electron density at the same chemical potential. At equilibrium Φ therefore equals Fₛ − Fₙ.

Differentiating with ∂E/∂Δ = Δ/E gives

  ∂Φ/∂Δ = 2N₀Δ [1/λ − ∫₀^W tanh(βE/2) dξ/E].   (5)

The same derivative equals ⟨∂Ĥ/∂Δ⟩/V = 2Δ/U − 2⟨Π⟩/V. A stationary point of Φ thus satisfies the definition of Δ self-consistently. For Δ > 0, the vanishing of the bracket in (5) is the gap equation.

4. The scales Tc and Hc(0)

The transition temperature is the temperature at which the bracket in (5) vanishes for Δ → 0. Integration by parts, with the definite integral ∫₀^∞ ln x sech²x dx = ln(π/4) − γE, gives for large X

  ∫₀^X tanh(x/2) dx/x = ln(X/2) − ln(π/4) + γE = ln(2X/A),   (6)

where we have defined A = π exp(−γE). Setting X = W/(kBTc) yields

  1/λ = ln(2/A) + ln[W/(kBTc)].   (7)

At T = 0 the hyperbolic tangent equals 1, and the gap equation reads 1/λ = arsinh(W/Δ). Its solution Δ = W/sinh(1/λ) tends under P4 to Δ₀, given by Δ₀/W = 2 exp(−1/λ). Comparison with (7) gives

  Δ₀/(kBTc) = A = 1.764.   (8)

In the same limit T → 0, the logarithm in (4) becomes β(E − ξ)/2, and the integral is elementary:

  Φ(Δ, 0) = Δ²/U − N₀ [W√(W² + Δ²) − W² + Δ² arsinh(W/Δ)].

The gap equation makes the first and last terms cancel. Inserting Δ = W/sinh(1/λ) in the remainder gives

  Fₙ(0) − Fₛ(0) = N₀W² [coth(1/λ) − 1] = (N₀Δ₀²/2)/[1 − exp(−2/λ)].   (9)

Under P4 the denominator tends to 1, and (2) becomes

  μ₀Hc(0)² = N₀Δ₀².   (10)

5. The gap equation as an explicit curve

Introduce the dimensionless variables

  x = ξ/(kBT),   y = Δ/(kBT),   ε = √(x² + y²).

In the bracket of (5), add and subtract the integral (6) with X = W/(kBT). By (7), 1/λ minus that integral is ln t. What remains is

  G(y) = ∫₀^∞ [tanh(x/2)/x − tanh(ε/2)/ε] dx.

Its integrand falls as y²/(2x³) at large x, so P4 allows the infinite upper limit. Equation (5) becomes

  ∂Φ/∂Δ = 2N₀Δ [ln t + G(y)].   (11)

We need two forms of G. For the first, use the partial fraction expansion

  tanh(ε/2)/ε = 4 Σⱼ 1/(wⱼ² + ε²),   wⱼ = (2j + 1)π,   j = 0, 1, 2, …

Define Rⱼ = √(wⱼ² + y²). The integral of 4/(Rⱼ² + x²) over positive x is 2π/Rⱼ. The terms of the difference in G are positive, so they may be integrated one by one:

  G(y) = 2π Σⱼ (1/wⱼ − 1/Rⱼ).   (12)

For the second form, write tanh(ε/2) = 1 − 2/(exp ε + 1). At large X the integral of 1/ε from 0 to X is ln(2X/y). Subtracting it from (6) removes X and leaves

  G(y) = ln(y/A) + I(y),   I(y) = 2 ∫₀^∞ dx/[ε (exp ε + 1)].   (13)

The function I is positive and decreasing, because its integrand is positive and decreases as y grows.

By (12), G starts from G(0) = 0 and increases strictly. By (13), it grows without bound. For t ≥ 1 the bracket in (11) is therefore positive at every Δ > 0, and the normal state is the minimum of Φ. For t < 1 the bracket changes sign once, from negative to positive, and this zero is the minimum of Φ. The equilibrium temperature and the reduced gap δ = Δ/Δ₀ are then explicit functions of y:

  t = exp[−G(y)],   δ = yt/A = exp[−I(y)].   (14)

As y runs from 0 to infinity, t falls from 1 to 0 and δ rises from 0 to 1.

6. The critical field at any temperature

Since Φ vanishes at Δ = 0, we obtain it by integrating (11) over the gap at fixed temperature. With v as the integration variable and one integration by parts,

  Φ = N₀(kBT)² ∫₀^y 2v [ln t + G(v)] dv
   = N₀(kBT)² {y² [ln t + G(y)] − ∫₀^y v² G′(v) dv}.

The first term vanishes at equilibrium by (14). Hence

  Fₙ − Fₛ = N₀(kBT)² P(y),   P(y) = ∫₀^y v² G′(v) dv.   (15)

Each form of G gives a form of P. From (12), G′ = 2πy Σⱼ 1/Rⱼ³. The function (Rⱼ − wⱼ)²/Rⱼ vanishes at y = 0 and has the derivative y³/Rⱼ³, so

  P(y) = 2π Σⱼ (Rⱼ − wⱼ)²/Rⱼ.   (16)

Every term is positive, so the condensation energy is positive below Tc.

From (13), G′ = 1/y + I′. Integrating the second part by parts gives P = y²/2 + y²I − 2∫₀^y v I(v) dv. The boundary term at v = 0 vanishes because I diverges there logarithmically, as (13) shows. Now define

  J(y) = ∫₀^∞ ln[1 + exp(−ε)] dx.

Differentiation under the integral gives J′ = −yI/2, and Section 2 gave J(0) = π²/12. Therefore

  P(y) = y²/2 − π²/3 + y²I(y) + 4J(y).   (17)

Finally, insert (15) in (2), divide by (10), and use (8):

  h = (t/A) √(2P(y)),   t = exp[−G(y)].   (18)

This is the critical field curve in parametric form. The parameters N₀, U and W have dropped out, so under P1 to P6 both h and D are functions of t alone.

7. Low temperature

Insert (17) in the square of (18) and use δ = yt/A:

  h² = δ² (1 + 2I + 8J/y²) − r t²,   r = 2π²/(3A²).   (19)

Equations (3), (8) and (10) identify the constant as

  r = γTc²/(μ₀Hc(0)²) = (2/3) exp(2γE) = 2.115.   (20)

In Gaussian units the field energy density is Hc²/(8π), so μ₀Hc² is replaced by Hc²/(4π). The same relation then reads γTc²/Hc(0)² = r/(4π) = 0.168.

Low temperature means large y. The inequalities 1/(exp ε + 1) < exp(−ε) and ln[1 + exp(−ε)] < exp(−ε), with the substitution x = y sinh φ, give

  0 < I/2 < K₀(y),   0 < J < yK₁(y).

Here K₀ and K₁ are modified Bessel functions, both of which behave as √(π/2y) exp(−y) at large y. By (14), δ then tends to 1 and y to A/t. Moreover δ²(1 + 2I) = exp(−2I)(1 + 2I) = 1 + O(I²). The first term of (19) thus differs from 1 by an amount of order t^(3/2) exp(−A/t), which vanishes faster than any power of t.

Up to that remainder h² = 1 − rt². By (3) and (20), the t² term is the thermal free energy of the normal state. Expanding the square root gives

  h = 1 − [exp(2γE)/3] t² + O(t⁴) = 1 − 1.057 t² + O(t⁴),   (21)

  D = (1 − r/2) t² + O(t⁴) = −0.0574 t² + O(t⁴).   (22)

Since the coefficient of t² is negative, the curve leaves t = 0 below the parabola.

8. Near the transition

Close to Tc the parameter y is small. The terms of (12) and (16) have the expansions

  1/wⱼ − 1/Rⱼ = y²/(2wⱼ³) + O(y⁴/wⱼ⁵),
  (Rⱼ − wⱼ)²/Rⱼ = y⁴/(4wⱼ³) + O(y⁶/wⱼ⁵).

The sum of the inverse cubes of the odd integers is ζ(3) minus the even terms ζ(3)/8, where ζ is the Riemann zeta function. Therefore

  G = by² + O(y⁴),   P = by⁴/2 + O(y⁶),   b = 7ζ(3)/(8π²).   (23)

To first order in 1 − t, the equation G = −ln t gives y² = (1 − t)/b. Then √(2P) = √b y² = (1 − t)/√b to the same order, and (18) becomes

  h = σ(1 − t) + O((1 − t)²),
  σ = 1/(A√b) = exp(γE) √[8/(7ζ(3))] = 1.737.   (24)

The parabola is 1 − t² = 2(1 − t) − (1 − t)², so

  D = (σ − 2)(1 − t) + O((1 − t)²) = −0.263 (1 − t) + O((1 − t)²).   (25)

Since the coefficient of 1 − t is negative, the curve also reaches t = 1 from below the parabola.

9. The full curve and its minimum

To evaluate (12) and (16), we subtract from each term its leading part, given in Section 8, and add these parts back in the closed form (23). The remaining terms fall as 1/wⱼ⁵, and we keep the first 20. Solving G(y) = −ln t and inserting y in (14), (18) and (1) gives:

  t      y       δ        h        D
  0.2    8.818   0.9999   0.9568   -0.0032
  0.3    5.863   0.9971   0.9010   -0.0090
  0.4    4.344   0.9850   0.8223   -0.0177
  0.5    3.376   0.9569   0.7231   -0.0269
  0.6    2.666   0.9070   0.6059   -0.0341
  0.7    2.088   0.8288   0.4732   -0.0368
  0.8    1.568   0.7110   0.3269   -0.0331
  0.9    1.032   0.5263   0.1688   -0.0212

To locate the minimum we need the slope. Put u = t², so that h² = 2uP/A². Along the curve, du/dy = −2uG′ by (14) and dP/dy = y²G′ by (15). The factor G′ cancels in their ratio, leaving

  d(h²)/du = −M(y)/A²,   M(y) = y² − 2P(y).   (26)

With (18) this is dh/dt = −M/(A√(2P)). Since dD/dt = dh/dt + 2t, the deviation is stationary where

  M = At √(8P).

The numerical solution is y = 2.107. It is a minimum of D, at

  t* = 0.697,   t*² = 0.485,   D(t*) = −0.0368.   (27)

10. The deviation is negative for all 0 < t < 1

Two bounds extend the sign found in the table to the whole interval.

The first bound covers low and intermediate temperatures. From (26), (15) and (13),

  M′ = 2y(1 − yG′) = −2y²I′ > 0.

As u increases, y decreases, so M decreases and the slope (26) increases. Thus h² is a convex function of u and lies on or below each of its chords.

Define Q(u) = h² − (1 − u)² = D (h + 1 − u), which has the sign of D for u < 1. Take an interval from u₁ to u₂ of length ℓ, and write u = u₁ + θℓ with 0 < θ ≤ 1. The parabola (1 − u)² lies below its own chord by θ(1 − θ)ℓ². Combining the two statements gives

  Q(u) ≤ (1 − θ)Q(u₁) + θQ(u₂) + θ(1 − θ)ℓ²
     ≤ (1 − θ)Q(u₁) + θ[Q(u₂) + ℓ²].

Hence Q is negative for u₁ < u ≤ u₂ if Q(u₁) ≤ 0 and Q(u₂) + ℓ² < 0. Start from Q(0) = 0 and take the six successive intervals that end at the tabulated temperatures from t = 0.2 to t = 0.7. The values of Q(u₂) + ℓ² are

  -0.0045, -0.0138, -0.0245, -0.0316, -0.0304, -0.0193.

All are negative, so D < 0 for 0 < t ≤ 0.7.

The second bound covers the rest. With z = y², equation (12) gives dG/dz = π Σⱼ 1/Rⱼ³, which decreases with z. So G is a concave function of z through the origin, and z is a convex function of G. The integral P = ∫ z dG is then no larger than the triangle under the chord, P ≤ y²G/2, and (18) gives h ≤ ty√G/A.

Since t = exp(−G), we also have 1 − t² = 2t sinh G ≥ 2tG. Dividing the two inequalities,

  h/(1 − t²) ≤ (y/2)/(A√G).   (28)

Concavity makes G/y² decrease with y, so the right side of (28) decreases as the temperature rises. At t = 0.7 it equals 0.991, which is below 1. Hence h < 1 − t² from there up to the transition, and D < 0 for all 0 < t < 1.

11. What a positive deviation requires

In this section we drop the pairing model P1 to P4 and keep the thermodynamic relation (2). We assume instead that Sₙ = γT, that Sₛ/T tends to zero as T → 0, and that Hc vanishes linearly at Tc. We define r = γTc²/(μ₀Hc(0)²) and σ = −dh/dt at t = 1, without fixing their values.

Differentiating (2) with S = −dF/dT gives

  Sₙ − Sₛ = −μ₀Hc dHc/dT.   (29)

Integrating from T = 0, where the contribution of Sₛ is of higher order than T², gives h² = 1 − rt² to order t². The leading terms D = (1 − r/2)t² and D = (σ − 2)(1 − t) therefore hold under these premises too.

The heat capacity is C = T dS/dT. Differentiating (29) and setting Hc = 0 at the transition gives Rutgers' relation, Cₛ − Cₙ = μ₀Tc (dHc/dT)². In reduced form it is

  (Cₛ − Cₙ)/(γTc) = σ²/r.   (30)

A deviation that is positive throughout 0 < t < 1 requires r/2 ≤ 1 at the lower end and σ/2 ≥ 1 at the upper end. By (30), it requires a heat capacity jump at least twice as large as γTc. The weak-coupling values (20) and (24) give instead

  σ²/r = 12/(7ζ(3)) = 1.426.

12. Numerical illustration: a model of lead at 80 mT

Take μ₀Hc(0) = 80 mT as given, and assume a transition temperature Tc = 7 K. For the cutoff we choose W = kBΘ, where Θ = 105 K is the Debye temperature of lead (compiled value, listed by Wikipedia). The results below belong to this model and are not measured properties of the metal.

Equations (7) and (8) give λ = 0.353 and Δ₀ = 1.06 meV. At this coupling, the finite-cutoff condensation energy (9) exceeds its weak-coupling limit by 0.35 percent. We use the weak-coupling formulas from here on.

By (2), the condensation energy at T = 0 is 2550 J/m³. Equation (10) then fixes N₀ = 28.1 states per eV, per nm³ and per spin. Equation (20) gives γ = 220 J/(m³ K²). By (24), μ₀Hc falls to zero at Tc with a slope of magnitude 19.8 mT/K, and by (30) the heat capacity jumps by 2190 J/(m³ K).

The minimum (27) lies at T = 4.88 K. There the parabola gives 41.2 mT and the BCS curve gives 38.2 mT, which is lower by 2.95 mT.

Now give the same end points a positive deviation of the assumed form

  D₊(t) = 4ηt²(1 − t²),

with an assumed height η = 0.025, reached at t² = 1/2. The reduced field is h₊ = (1 − t²)(1 + 4ηt²). At T = 4.88 K it corresponds to 43.2 mT, which is 4.9 mT above the BCS curve. Expanding h₊ at its two ends gives

  r = 2(1 − 4η) = 1.80,   σ = 2(1 + 4η) = 2.20.

By Section 11, this curve implies γ = 187 J/(m³ K²) and a heat capacity jump of 2.69 γTc, against 220 J/(m³ K²) and 1.43 γTc for weak coupling. By Section 10, no choice of N₀, U and W within P1 to P6 reproduces it: a superconductor with μ₀Hc(0) = 80 mT and a positive deviation violates at least one of those premises.